# Radiative coefficient of silicon from its phonon-assisted edge, compared with GaAs, part 2

Non-degenerate electrons and holes (densities $n_e$, $n_h$) emit photons at rate $R=Bn_en_h$ per volume. We seek $B$ at 300 K for a one-phonon model of silicon and a direct-gap model of GaAs, to test the claim "$B_{\rm Si}$ is of order $10^{-14}$ cm³/s, about four orders below GaAs".

Hartree atomic units, $k_B=1$: $c=137$, $T=0.00095$ Ha; unit of $B$: $6.126\times10^{-9}$ cm³/s. Bands are parabolic; inputs are rough.

Silicon: gap $E_g=0.041$ Ha, phonon energy $\Omega=0.0022$ Ha, exciton Rydberg $R_x=0.00055$ Ha, index $n=3.5$, $g=6$ valleys, masses $m_c=0.32$, $m_v=1.0$, absorption $\alpha\approx3\times10^{-7}$ bohr⁻¹ at $\omega_{\rm cal}=0.04556$ Ha (1.0 µm).

GaAs: $E_g=0.052$ Ha, $n=3.6$, Kane energy $E_P=0.9$ Ha, $m_e=0.07$, $m_{hh}=0.5$, $m_{lh}=0.08$, dielectric constant $\epsilon=13$.

The equilibrium emission rate is $R_0=Bn_i^2$, with $n_i$ the intrinsic density (silicon model: $1.1\times10^{10}$ cm⁻³):
$$R_0=\int d\omega\,\frac{n^2\omega^2}{\pi^2c^2}\,\frac{\alpha(\omega)}{e^{\omega/T}-1}.\tag{1}$$
With $\varepsilon=k^2/2m$,
$$\int\frac{d^3k}{(2\pi)^3}=\frac{(2m)^{3/2}}{4\pi^2}\int\sqrt\varepsilon\,d\varepsilon.\tag{4}$$

**Free carriers, silicon.** Summing electron and hole wavevectors $\mathbf k_c,\mathbf k_v$ independently gives
$$\alpha=\frac K\omega\big[NF_0(\omega-E_g+\Omega)+(N+1)F_0(\omega-E_g-\Omega)\big],\qquad K=\frac{4g|S|^2(m_cm_v)^{3/2}}{\pi^2nc}.\tag{5}$$
Here $N=1/(e^{\Omega/T}-1)=0.1095$, $F_0(x)=\pi x^2/8$, and $x$ is the pair's kinetic energy. The fitted constant is $|S|^2=p^2V_{\rm ph}$, with $p^2$ the direction-averaged $|\mathbf e\cdot\mathbf p|^2$ and $V_{\rm ph}=D^2/[2\rho\Omega(\Delta-\omega)^2]$ (phonon coupling $D$, mass density $\rho$, intermediate-state energy $\Delta$). For a branch with threshold $E_0=E_g\mp\Omega$,
$$\int\omega F_0\,e^{-\omega/T}d\omega=e^{-E_0/T}\frac{\pi T^3}{4}(E_0+3T),$$
$$B^{\rm free}_{\rm ind}=\frac{2n|S|^2}{c^3}\big[(N+1)(E_g-\Omega+3T)+N(E_g+\Omega+3T)\big].\tag{6}$$

**Free carriers, GaAs.** For hole band $j$, with hole fraction $w_j$, $M_j=m_e+m_j$, $\mu_j=m_em_j/M_j$ and $p^2=E_P/6=0.15$,
$$\alpha_j=\frac{\omega}{nc}\frac{4\pi^2}{\omega^2}\,2p^2\frac{(2\mu_j)^{3/2}}{4\pi^2}\sqrt{\omega-E_g}=\frac{2p^2(2\mu_j)^{3/2}}{\omega nc}\sqrt{\omega-E_g}.\tag{7}$$
$$B^{\rm free}_{\rm dir}=\frac{2np^2}{c^3}\Big(E_g+\tfrac32T\Big)\sum_jw_j\lambda_j^3,\qquad\lambda_j^3=\Big(\frac{2\pi}{M_jT}\Big)^{3/2}.\tag{8}$$
For heavy and light holes $w=0.9398,\ 0.06015$ and $\lambda^3=1.25\times10^6,\ 9.258\times10^6$ bohr³ (weighted sum $1.732\times10^6$).

**The tempting solution** fitted (5) to silicon's measured $\alpha$ at $\omega_{\rm cal}$, where $x=0.00676$ and $0.00236$ Ha and $F_0=1.796\times10^{-5}$ and $2.193\times10^{-6}$ Ha². It found $|S|^2=3.384$, a bracket of $0.05125$ Ha in (6), $B_{\rm Si}=2.9\times10^{-15}$ and $B_{\rm GaAs}=2.4\times10^{-10}$ cm³/s. Its fault: electron–hole attraction changes the edge's shape, which a one-point fit cannot absorb, and the GaAs value omits attraction.

### Pair states with attraction

Write a pair state as a plane wave in the centre of mass (mass $M=m_c+m_v$) times a relative-motion function $\varphi(\mathbf r)=V^{-1/2}\sum_{\mathbf k}\varphi_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$ of reduced mass $\mu$. The amplitude to create each free pair is the same constant, so the amplitude for the correlated state is that constant times $\sum_{\mathbf k}\varphi_{\mathbf k}=\sqrt V\varphi(0)$. Each relative state is thus weighted by $V|\varphi(0)|^2$, which is 1 for a plane wave. Define $h$ by
$$\sum_\nu|\varphi_\nu(0)|^2\,\delta(\varepsilon-\varepsilon_\nu)=\frac{(2\mu)^{3/2}}{4\pi^2}\,h(\varepsilon),$$
so that $h=\sqrt\varepsilon$ without interaction, by (4).

Take the isotropic hydrogenic model, potential $-1/\epsilon r$, radius $a=\epsilon/\mu$, $R_x=1/(2\mu a^2)=\mu/2\epsilon^2$. The hydrogen $s$ states have $\varepsilon_\nu=-R_x/\nu^2$ and $|\varphi_\nu(0)|^2=1/(\pi a^3\nu^3)$. Since $a^{-3}=(2\mu R_x)^{3/2}$, each adds $4\pi R_x^{3/2}\nu^{-3}$ to the weight in $h$. The scattering state is $Ce^{ikz}\,{}_1F_1(i\eta;1;ik(r-z))/\sqrt V$ with $\eta=1/ka=\sqrt{R_x/\varepsilon}$. For large argument the part of ${}_1F_1$ that multiplies the incident wave has modulus $e^{-\pi\eta/2}/|\Gamma(1-i\eta)|$, so unit incident amplitude requires $|C|^2=e^{\pi\eta}|\Gamma(1-i\eta)|^2$. With $|\Gamma(1-i\eta)|^2=\pi\eta/\sinh\pi\eta$ and ${}_1F_1=1$ at the origin, $V|\varphi(0)|^2=2\pi\eta/(1-e^{-2\pi\eta})$, the Sommerfeld factor. Using $\eta\sqrt\varepsilon=\sqrt{R_x}$,
$$h(\varepsilon)=\frac{2\pi\sqrt{R_x}\,\theta(\varepsilon)}{1-e^{-2\pi\sqrt{R_x/\varepsilon}}}+4\pi R_x^{3/2}\sum_{\nu\ge1}\frac{\delta(\varepsilon+R_x/\nu^2)}{\nu^3}.\tag{9}$$
For $R_x\to0$ the denominator tends to $2\pi\sqrt{R_x/\varepsilon}$ and $h\to\sqrt\varepsilon$. At the edge the bound weight divided by the level spacing $2R_x/\nu^3$ is $2\pi\sqrt{R_x}$, which joins the continuum value. Two thermal moments are needed:
$$G=\frac{\int h\,e^{-\varepsilon/T}d\varepsilon}{\frac{\sqrt\pi}2T^{3/2}},\qquad\bar\varepsilon=\frac{\int\varepsilon\,h\,e^{-\varepsilon/T}d\varepsilon}{\int h\,e^{-\varepsilon/T}d\varepsilon},$$
with free values $G=1$, $\bar\varepsilon=\tfrac32T$. Both moments are tested against a direct diagonalization of the radial Coulomb problem, for silicon and for both GaAs series.

### Silicon

The double sum over $\mathbf k_c,\mathbf k_v$ becomes a sum over the centre-of-mass momentum, which the phonon leaves free, and over relative states. Because $\mu M=m_cm_v$, the prefactor $K$ is unchanged, and $F_0$ in (5) is replaced by
$$F(x)=\int h(\varepsilon)\sqrt{x-\varepsilon}\;\theta(x-\varepsilon)\,d\varepsilon,$$
which starts at $x=-R_x$ as a square root. Real silicon has anisotropic valleys and coupled hole bands, so this separation is a model, and $R_x$ is an input independent of the density-of-states masses.

In the thermal integral put $x=\varepsilon+y$, with $y\ge0$ the centre-of-mass energy. The integrand $(E_0+\varepsilon+y)\,h(\varepsilon)e^{-\varepsilon/T}\sqrt y\,e^{-y/T}$ factorizes term by term. The two normalizations give $(\tfrac{\sqrt\pi}2T^{3/2})^2G=\tfrac\pi4T^3G$, and the means are $\bar\varepsilon$ and $\tfrac32T$. Comparison with the free integral gives
$$B_{\rm ind}=\frac{2n|S|^2G}{c^3}\big[(N+1)(E^*-\Omega)+N(E^*+\Omega)\big],\qquad E^*=E_g+\tfrac32T+\bar\varepsilon,\tag{10}$$
which reduces to (6) in the free case. The same factorization shows that $G=\int Fe^{-x/T}dx/\int F_0e^{-x/T}dx$.

The fault can now be measured. At the calibration points $F=7.485\times10^{-5}$ and $2.18\times10^{-5}$ Ha², so $F/F_0=4.2$ at $x\approx7T$ and $9.9$ at $x\approx2.5T$: the enhancement is not a constant. The bracket of (5) becomes $0.1095\times7.485\times10^{-5}+1.1095\times2.18\times10^{-5}=3.238\times10^{-5}$, hence $K=4.221\times10^{-4}$ and $|S|^2=0.4599$. The fit absorbed the factor $3.384/0.4599=7.36$. The thermal factor is $G=18.02$. The $\nu=1$ term of (9) alone contributes
$$8\sqrt\pi\,(R_x/T)^{3/2}e^{R_x/T}=14.18\times0.4405\times1.784=11.1,$$
so more than half of $G$ comes from the ground exciton. This negative-energy weight nearly balances the continuum in the mean, $\bar\varepsilon=-5.3\times10^{-5}$ Ha, and $E^*=0.04237$ Ha. The bracket of (10) is $1.1095\times0.04017+0.1095\times0.04457=0.04457+0.00488=0.04945$ Ha, of which phonon emission supplies 90%. Then
$$B_{\rm Si}=2.72\times10^{-6}\times0.4599\times18.02\times0.04945=1.115\times10^{-6}=6.8\times10^{-15}\ {\rm cm^3/s}.$$
This is $(18.02/7.36)(0.04945/0.05125)=2.4$ times the tempting value. The factor belongs to the one-phonon model and is not a correction that brings $B$ closer to real silicon. Tabulated room-temperature absorption (rough recalled values: 64, 16, 3.5 and 0.7 cm⁻¹ at 1.00, 1.05, 1.10 and 1.15 µm) put into (1) gives $R_0\approx4\times10^5$ cm⁻³s⁻¹, whereas $Bn_i^2$ is $3.6\times10^5$ for the free fit and $8.5\times10^5$ for the excitonic one. At 1.15 µm the excitonic edge gives 2.1 cm⁻¹ and the free edge 0.4 cm⁻¹, and calibrating the excitonic edge to the tabulated value at 1.10 µm instead of 1.00 µm lowers its $R_0$ by about 40%. Neither one-phonon shape fits the real edge, which has more than one phonon branch, so $B_{\rm Si}$ from this model is good to about a factor 2.

### GaAs

In a direct transition the centre of mass is fixed at rest by the photon's negligible momentum, so $\sqrt{\omega-E_g}$ in (7) becomes $h(\omega-E_g)$. The thermal integral becomes $\tfrac{\sqrt\pi}2T^{3/2}G_j(E_g+\bar\varepsilon_j)$, and
$$B_{\rm dir}=\frac{2np^2}{c^3}\sum_jw_j\lambda_j^3G_j(E_g+\bar\varepsilon_j).\tag{11}$$
Heavy and light holes are given separate hydrogenic series, a model assumption. From $R_x=\mu/2\epsilon^2$ with $\mu=0.0614$ and $0.03733$, the Rydbergs are $1.817\times10^{-4}$ and $1.105\times10^{-4}$ Ha, with $G=5.008,\ 3.473$ and $E_g+\bar\varepsilon=0.05263,\ 0.05282$ Ha. The terms are
$$0.9398\times1.25\times10^6\times5.008\times0.05263=3.10\times10^5,$$
$$0.06015\times9.258\times10^6\times3.473\times0.05282=1.02\times10^5,$$
and $B_{\rm GaAs}=4.20\times10^{-7}\times4.12\times10^5=0.173$, or $1.1\times10^{-9}$ cm³/s. Nothing was fitted here, so the full enhancement $0.1728/0.03882=4.5$ appears. Equations (10) and (11) are tested against quadrature of (1) in the numerical check.

### Verdict on the claim

The ratio is $0.1728/1.115\times10^{-6}=1.55\times10^5$, that is 5.2 orders. A scan over the sixteen corners $E_g=0.0405$ or $0.0415$ Ha, $m_v=0.6$ or $1.0$, $\Omega=0.0007$ or $0.0022$ Ha, $\alpha=2.5$ or $3.5\times10^{-7}$ bohr⁻¹, with $R_x$ and the GaAs model held fixed, gives $B_{\rm Si}$ from $3\times10^{-15}$ to $2\times10^{-14}$ cm³/s and ratios from 4.7 to 5.5 orders. In this model the first half of the claim holds: $7\times10^{-15}$ cm³/s is nearer to $10^{-14}$ than to $10^{-15}$ on a logarithmic scale. The second half needs correcting to about five orders. Varying the GaAs inputs as well ($E_P=0.8$ or $1.05$ Ha, $m_{hh}=0.45$ or $0.6$, $\epsilon=11$ or $13$) widens the range to about 4.5 to 5.8 orders. The mismatched pairing of free GaAs with excitonic silicon gives $3.5\times10^4$, or 4.5 orders, at the central inputs, and about 4.05 orders at the top of the silicon scan. The tempting solution reached the same count of orders (4.9) because its errors partly cancel: its two coefficients are low by factors 2.4 and 4.5 relative to the excitonic ones. As rough recalled sizes, measured values lie near $5\times10^{-15}$ cm³/s for silicon (quoted with $n_i\approx9.7\times10^9$ cm⁻³, below the model value) and at 2 to $7\times10^{-10}$ cm³/s for GaAs, a ratio of 4.6 to 5.1 orders. Both lie between the free and the excitonic model values or, for the lowest GaAs figures, near the free one.

## Why the ratio is so large

Equation (8) can be read microscopically. Let a pair that is allowed to recombine do so at rate $\Gamma$. Boltzmann occupations are $f=(n_e/2)\lambda_e^3e^{-k^2/2m_eT}$ with $\lambda_m^3=(2\pi/mT)^{3/2}$, and likewise for holes of one band. The density of allowed pairs with matching momentum is
$$2\int\frac{d^3k}{(2\pi)^3}f_ef_h=\frac{n_en_h}2\,\frac{\lambda_e^3\lambda_h^3}{\lambda_\mu^3}=\frac{n_en_h}{2}\lambda_M^3,$$
because $\mu/(m_em_h)=1/M$. So $B=\tfrac12\Gamma\lambda_M^3$, and (8) implies $\Gamma=4n\omega p^2/c^3$ with $\omega$ averaged over the allowed pairs. An explicit sum over quantized modes in a dispersive medium confirms this rate, with the phase index $n$ and no group index. In the indirect case no matching is needed, but the second-order step costs $V_{\rm ph}$ per phonon factor: the bracket of (10) equals $(2N+1)\,[E^*-\Omega/(2N+1)]$, so comparing (10) with (11), $\lambda^3$ is replaced by $(2N+1)V_{\rm ph}$ and the energy $E_g+\bar\varepsilon_j$ by $E^*-\Omega/(2N+1)$.

Expressing the fitted strength through the GaAs $p^2$ gives $V_{\rm ph}=0.4599/0.15=3.07$ bohr³, $(2N+1)V_{\rm ph}=3.74$ bohr³, and a volume ratio $1.732\times10^6/3.738=4.63\times10^5$. The remaining factors are the index ratio $3.6/3.5$ and the enhancement times photon energy, $4.12\times10^5/1.732\times10^6=0.238$ Ha for GaAs against $18.02\times0.04945/1.219=0.731$ Ha for silicon. Together they give $0.335$, and $4.63\times10^5\times0.335=1.55\times10^5$. This decomposition is an identity. The independent content is the size of $V_{\rm ph}$: round model values $D=0.1$ Ha/bohr and $\Delta=0.125$ Ha with the rough density $\rho=380$ $m_e$/bohr³ give, at $\omega=E_g$,
$$V_{\rm ph}=\frac{0.01}{2\times380\times0.0022\times0.084^2}=0.85\ {\rm bohr^3}$$
for a single path. The excitonic fit exceeds this by a factor 3.6 and the free fit, $3.384/0.15=23$ bohr³, by a factor 27. At the calibration frequency, where the fit is made, the estimate is 0.95 bohr³ and the factors are 3.2 and 24; keeping this $(\Delta-\omega)^{-2}$ dependence in $|S|^2$ instead of a constant lowers the excitonic $B_{\rm Si}$ from 6.8 to $6.1\times10^{-15}$ cm³/s. That several phonon branches and intermediate states account for the remaining factor of 3 to 4 is a conjecture.

The value of $G$ rests on the unscreened attraction and on bound excitons being in equilibrium with free carriers, their number being proportional to $n_en_h$ and small beside $n_e$ and $n_h$. Because the $\nu=1$ term grows as $(R_x/T)^{3/2}e^{R_x/T}$ on cooling, the bound pairs gain on the free carriers, and once they hold a sizeable share of the pairs, $R=Bn_en_h$ holds for the free densities and not for the injected ones. At high density the hydrogenic $h$ no longer applies, since carriers screen the potential, and once the bands fill, the factor $n_en_h/n_i^2$ and the empty-band $\alpha$ both fail. As a scale, static Debye screening of the potential lowers $G$ for silicon (taking $\epsilon\approx11.7$) and $B$ for GaAs by about 10% at a carrier density of $10^{16}$ cm⁻³ and by 25 to 30% at $10^{17}$ cm⁻³. The results (10) and (11) are therefore low-density values, and $B$ counts photons generated inside the crystal, before any reabsorption.

## Computed values

```
T (300 K) = 0.00095 Ha
c = 137 a.u.
atomic unit of B = 6.126e-09 cm3/s
Si rough inputs: Eg=0.041 Ha, Om=0.0022 Ha, R=0.00055 Ha, n=3.5
Si rough inputs: g=6, mc=0.32 me, mv=1.0 me
calibration photon energy (1.0 um) = 0.04556 Ha
rough calibration alpha = 3.0e-07 1/bohr = 57 1/cm
phonon occupation N = 0.1095
Si ni = 1.113e+10 1/cm3
Si R/T = 0.5789
Si G = 18.02
Si em = -5.254e-05 Ha
Si free F(phonon absorbed) = 1.796e-05 Ha^2
Si free F(phonon emitted) = 2.193e-06 Ha^2
Si free K = 0.003106 1/(Ha bohr)
Si free S2 = 3.384 a.u.
Si free B = 4.719e-07 a.u. = 2.89e-15 cm3/s
Si exciton F(phonon absorbed) = 7.485e-05 Ha^2
Si exciton F(phonon emitted) = 2.18e-05 Ha^2
Si exciton K = 0.0004221 1/(Ha bohr)
Si exciton S2 = 0.4599 a.u.
Si exciton B = 1.115e-06 a.u. = 6.83e-15 cm3/s
share of phonon-emission light = 0.9013
GaAs rough inputs: Eg=0.052 Ha, EP=0.9 Ha, n=3.6, eps=13.0
GaAs rough inputs: me=0.07, mhh=0.5, mlh=0.08 (me)
GaAs p2 = 0.15 a.u.
hh: mu=0.0614 me, w=0.9398, lambda^3=1.25e+06 bohr^3
hh: R=0.0001817 Ha, G=5.008, em=0.0006288 Ha
lh: mu=0.03733 me, w=0.06015, lambda^3=9.258e+06 bohr^3
lh: R=0.0001105 Ha, G=3.473, em=0.0008153 Ha
GaAs exciton alpha at Eg+T = 6.225e-05 1/bohr
GaAs free B = 0.03882 a.u. = 2.38e-10 cm3/s
GaAs exciton B = 0.1728 a.u. = 1.06e-09 cm3/s
ratio free/free = 8.23e+04, log10 = 4.92
ratio exciton/exciton = 1.55e+05, log10 = 5.19
ratio free GaAs/exciton Si = 3.48e+04, log10 = 4.54
weighted lambda^3 = 1.732e+06 bohr^3
inferred V_ph = S2/p2 (exciton) = 3.066 bohr^3
(2N+1) V_ph = 3.738 bohr^3
lambda^3/((2N+1) V_ph) = 4.632e+05
model D=0.1 Ha/bohr, Delta=0.125 Ha, rough rho=380.0 me/bohr^3
estimated V_ph = 0.8476 bohr^3
scan: Eg .0405/.0415, mv .6/1, Om .0007/.0022, alpha 2.5e-7/3.5e-7 (a.u.)
scan Si exciton B: 3.2e-15 to 2.1e-14 cm3/s
scan log10 ratio: 4.70 to 5.52
narrow gap (Eg=3T, Om=T, mu=2.5T): empty-band/true R0 = 1.206
```
